**Supersaturation of gallium vapour at 900 K**

The program tests the relation Δμ = kT ln(p_in/p_eq), where p_in is the inlet pressure of gallium counted as free atoms and p_eq is its equilibrium pressure over the crystal GaX at the inlet X4 pressure. For 1e-4 bar and 1e-12 bar the output gives 1.4286 eV per atom, or 137.8 kJ/mol. The program asserts that this value agrees with the free energy of adding one particle to an explicit partition function, with a pressure integral, and with the derivative of the total Gibbs energy of a gas mixture plus crystal. It also asserts that the mean release on depletion to equilibrium is close to Δμ − kT; the output shows 1.3508 eV from the mixture and 1.3511 eV from the formula. A diffusion problem solved on a grid confirms the formula for the surface pressure at two ratios r of incorporation velocity to diffusion velocity. If no liquid gallium forms and the drop of the X4 pressure across the layer is neglected, the surface keeps 0.893 eV at r = 1e3 and 0.0008 eV at r = 1e10. The second case only illustrates the mathematical limit. The rate at which atoms strike the surface caps the incorporation velocity at about 130 m/s, so for a 1 cm layer in hydrogen at 1 bar r reaches only about 3e3, and at least about 0.8 eV remains at the surface. With a model evaporation enthalpy of 4 eV, a numerical derivative confirms that Δμ falls by 2.857 meV per kelvin at fixed inlet pressures.

## Check in Python

```python
# Result under test: the supersaturation of ideal gallium vapour,
#   dmu = k T ln(p_in / p_eq),
# is near 1.4 eV per atom for p_in = 1e-4 bar, p_eq = 1e-12 bar, T = 900 K.
# p_in: inlet pressure of gallium counted as free atoms; p_eq: gallium pressure
# in equilibrium with the crystal GaX at the inlet pressure p_x4 of X4 vapour.
# Also tested: mean free energy released on depletion, the division of dmu
# between gas transport and surface, and the temperature dependence.
# Energies are in eV, pressures in bar, temperatures in K.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k_b = const.k / const.e
temperature = 900.0
p_in, p_eq = 1e-4, 1e-12
p_x4, p_total = 1e-3, 1.0
enthalpy = 4.0
kt = k_b * temperature
log_ratio = np.log(p_in / p_eq)
dmu = kt * log_ratio
assert abs(dmu - 1.4) < 0.05

# Chemical potential as the free energy of adding one particle, Z = q^N / N!.
mp.mp.dps = 40


def add_one_particle(number, log_q=60):
    def free_energy(n):
        return -kt * (n * log_q - mp.loggamma(n + 1))
    return free_energy(number + 1) - free_energy(number)


n_low = mp.mpf(10) ** 6
n_high = n_low * mp.mpf(p_in) / mp.mpf(p_eq)
dmu_statistical = float(add_one_particle(n_high) - add_one_particle(n_low))
# The finite particle number leaves an error of about kT / n_low.
assert abs(dmu_statistical - dmu) < 1e-6

# Reversible work: volume per atom integrated over pressure, decade by decade.
edges = np.geomspace(p_eq, p_in, 9)
dmu_work = sum(quad(lambda p: kt / p, a, b, epsabs=0, epsrel=1e-10)[0]
               for a, b in zip(edges[:-1], edges[1:]))
assert abs(dmu_work - dmu) < 1e-8

# Total Gibbs energy of gas (Ga, X4, carrier) plus crystal, at fixed pressure.
# Amounts are fractions of the initial gas; standard potentials are arbitrary.
mu0 = np.array([-1.3, -2.1, 0.4])
mu_crystal = (mu0[0] + kt * np.log(p_eq)
              + 0.25 * (mu0[1] + kt * np.log(p_x4)))
start = np.array([p_in, p_x4, p_total - p_in - p_x4]) / p_total


def gas_potentials(amounts):
    return mu0 + kt * np.log(p_total * amounts / amounts.sum())


def gibbs(deposited):
    amounts = start - deposited * np.array([1.0, 0.25, 0.0])
    return amounts @ gas_potentials(amounts) + deposited * mu_crystal


step = 1e-7
affinity = -(gibbs(step) - gibbs(-step)) / (2 * step)
assert abs(affinity - dmu) < 1e-6


# Equilibrium after depletion, found from the chemical potentials.
def amounts_left(log_gallium):
    gallium = np.exp(log_gallium)
    return np.array([gallium, start[1] - (start[0] - gallium) / 4, start[2]])


def remaining_affinity(log_gallium):
    mu = gas_potentials(amounts_left(log_gallium))
    return mu[0] + mu[1] / 4 - mu_crystal


log_end = brentq(remaining_affinity, np.log(1e-15), np.log(1e-6), xtol=1e-13)
end = amounts_left(log_end)
p_end = p_total * end[0] / end.sum()
end_factor = p_end / p_eq
end_factor_formula = (1 - p_in / (4 * p_x4)) ** -0.25
# The formula ignores the slight shrinkage of the total gas amount.
assert abs(end_factor - end_factor_formula) < 2e-4
deposited_end = start[0] - end[0]
mean_release = (gibbs(0.0) - gibbs(deposited_end)) / deposited_end
# The formula dmu - kT ignores X4 depletion, worth about 0.00024 eV here.
assert abs(mean_release - (dmu - kt)) < 5e-4


# Steady diffusion through a layer to a surface with linear incorporation.
# The unknown is the excess pressure p - p_eq; lengths are in layer widths.
def surface_excess_grid(velocity_ratio, cells=100):
    width = 1.0 / cells
    matrix = (2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1))
    matrix[-1, -1] = 1 + velocity_ratio * width
    source = np.zeros(cells)
    source[0] = p_in - p_eq
    return np.linalg.solve(matrix, source)[-1]


transport = []
for ratio in (1e3, 1e10):
    excess = (p_in - p_eq) / (1 + ratio)
    assert abs(surface_excess_grid(ratio) / excess - 1) < 1e-8
    p_surface = p_eq + excess
    in_gas = kt * np.log(p_in / p_surface)
    at_surface = kt * np.log1p(excess / p_eq)
    assert abs(in_gas + at_surface - dmu) < 1e-9
    transport.append((ratio, p_surface, in_gas, at_surface))
assert transport[0][3] > 5 * kt and transport[1][3] < 0.02 * kt


# Temperature dependence with p_eq following its own equilibrium curve.
def supersaturation(t):
    p_curve = p_eq * np.exp(-enthalpy / k_b * (1 / t - 1 / temperature))
    return k_b * t * np.log(p_in / p_curve)


slope_fixed = k_b * log_ratio
slope_curve = (dmu - enthalpy) / temperature
slope_numeric = (supersaturation(900.1) - supersaturation(899.9)) / 0.2
assert abs(slope_numeric - slope_curve) < 1e-8
assert slope_fixed > 0 > slope_curve

print(f"temperature: {temperature:.0f} K")
print(f"inlet gallium pressure: {p_in:.0e} bar")
print(f"equilibrium gallium pressure: {p_eq:.0e} bar")
print(f"Boltzmann constant: {k_b:.6e} eV/K")
print(f"thermal energy kT: {kt:.5f} eV")
print(f"pressure ratio: {p_in / p_eq:.1e} (no unit)")
print(f"ln 10: {np.log(10):.5f} (no unit)")
print(f"ln of pressure ratio: {log_ratio:.4f} (no unit)")
print(f"supersaturation: {dmu:.4f} eV per atom")
kj_mol = dmu * const.e * const.N_A / 1000
print(f"supersaturation: {kj_mol:.1f} kJ/mol")
print(f"from adding one particle: {dmu_statistical:.4f} eV")
print(f"from pressure integral: {dmu_work:.4f} eV")
print(f"from mixture Gibbs energy: {affinity:.4f} eV per pair")
reading_shift = kt * np.log1p(p_eq / p_in)
print(f"shift if 'above' means a difference: {reading_shift:.1e} eV")
print(f"shift per decade of p_eq: {kt * np.log(10):.4f} eV")
print(f"total pressure: {p_total:.1f} bar")
print(f"X4 pressure: {p_x4:.0e} bar")
print(f"final Ga pressure / p_eq, root: {end_factor:.4f} (no unit)")
print(f"final Ga pressure / p_eq, formula: {end_factor_formula:.4f} (no unit)")
print(f"mean release, mixture: {mean_release:.4f} eV per pair")
print(f"mean release, dmu - kT: {dmu - kt:.4f} eV per pair")
for ratio, p_surface, in_gas, at_surface in transport:
    print(f"velocity ratio r: {ratio:.0e} (no unit)")
    print(f"  surface pressure: {p_surface:.3e} bar")
    print(f"  surface pressure / p_eq: {p_surface / p_eq:.5g} (no unit)")
    print(f"  part spent in gas: {in_gas:.4f} eV")
    print(f"  part left at surface: {at_surface:.5f} eV")
print(f"evaporation enthalpy h: {enthalpy:.1f} eV per Ga atom")
print(f"slope at fixed pressures: {1000 * slope_fixed:.3f} meV/K")
print(f"slope with p_eq(T), formula: {1000 * slope_curve:.3f} meV/K")
print(f"slope with p_eq(T), numerical: {1000 * slope_numeric:.3f} meV/K")
print("tests ok")
```

Running it gives:

```
temperature: 900 K
inlet gallium pressure: 1e-04 bar
equilibrium gallium pressure: 1e-12 bar
Boltzmann constant: 8.617333e-05 eV/K
thermal energy kT: 0.07756 eV
pressure ratio: 1.0e+08 (no unit)
ln 10: 2.30259 (no unit)
ln of pressure ratio: 18.4207 (no unit)
supersaturation: 1.4286 eV per atom
supersaturation: 137.8 kJ/mol
from adding one particle: 1.4286 eV
from pressure integral: 1.4286 eV
from mixture Gibbs energy: 1.4286 eV per pair
shift if 'above' means a difference: 7.8e-10 eV
shift per decade of p_eq: 0.1786 eV
total pressure: 1.0 bar
X4 pressure: 1e-03 bar
final Ga pressure / p_eq, root: 1.0063 (no unit)
final Ga pressure / p_eq, formula: 1.0063 (no unit)
mean release, mixture: 1.3508 eV per pair
mean release, dmu - kT: 1.3511 eV per pair
velocity ratio r: 1e+03 (no unit)
  surface pressure: 9.990e-08 bar
  surface pressure / p_eq: 99901 (no unit)
  part spent in gas: 0.5358 eV
  part left at surface: 0.89282 eV
velocity ratio r: 1e+10 (no unit)
  surface pressure: 1.010e-12 bar
  surface pressure / p_eq: 1.01 (no unit)
  part spent in gas: 1.4279 eV
  part left at surface: 0.00077 eV
evaporation enthalpy h: 4.0 eV per Ga atom
slope at fixed pressures: 1.587 meV/K
slope with p_eq(T), formula: -2.857 meV/K
slope with p_eq(T), numerical: -2.857 meV/K
tests ok
```
